# Bound and Continuum Shares of Hydrogen's Static Polarizability: a program that tests the result

```python
"""
Result under test: the static polarizability of hydrogen (1s, fixed nucleus,
nonrelativistic) is 9/2 a0^3; discrete 1s->np terms supply about 81 percent
and the p-wave continuum supplies the rest.

Rydberg atomic units: H0 = -Laplacian - 2/r, E_n = -1/n^2, e^2 = 2.
Perturbation: lam*z, with lam = e*field in Ry/a0; energy shift = -alpha*lam^2/4.
alpha_n : contribution of the np level to the polarizability (a0^3)
f_n     : oscillator strength of 1s->np
eps     : continuum energy above threshold (Ry), k = sqrt(eps)
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar


# ---------- derived formulas ----------
def alpha_level(n):
    n = float(n)
    log_ratio = 2 * n * (np.log1p(-1 / n) - np.log1p(1 / n))
    return 1024 / 3 * np.exp(log_ratio) / (n**3 * (1 - 1 / n**2)**6)


def strength_level(n):
    return alpha_level(n) * (1 - 1 / n**2)**2 / 4


def alpha_density(eps):
    k = np.sqrt(eps)
    coulomb = -np.expm1(-2 * np.pi / k)
    return 512 / 3 * np.exp(-4 * np.arctan(k) / k) / ((1 + eps)**6 * coulomb)


def strength_density(eps):
    return alpha_density(eps) * (1 + eps)**2 / 4


def series_bracket(term, limit, last):
    """Bounds on sum from n=2, if n^3*term(n) decreases to limit."""
    partial = sum(term(n) for n in range(2, last + 1))
    first = last + 1
    low = 1 / (2 * first**2) + 1 / (2 * first**3)
    high = 1 / (2 * (last + 0.5)**2)
    return partial + limit * low, partial + term(first) * first**3 * high


# ---------- bound states: exact integrals from the radial equation ----------
r = sp.symbols("r", positive=True)


def exp_integral(poly, rate):
    """Exact integral of poly(r)*exp(-rate*r) over r from 0 to infinity."""
    return sum(c * sp.factorial(m[0]) / rate**(m[0] + 1)
               for m, c in sp.Poly(sp.expand(poly), r).terms())


for n in range(2, 9):
    P = sp.expand(r**2 * sp.assoc_laguerre(n - 2, 3, 2 * r / n))
    residual = (-sp.diff(P, r, 2) + sp.Rational(2, n) * sp.diff(P, r)
                + 2 * P / r**2 - 2 * P / r)
    assert sp.expand(residual) == 0
    norm = exp_integral(P**2, sp.Rational(2, n))
    dipole = exp_integral(2 * r**2 * P, 1 + sp.Rational(1, n))
    z_squared = dipole**2 / norm / 3
    gap = 1 - sp.Rational(1, n**2)
    assert abs(float(4 * z_squared / gap) / alpha_level(n) - 1) < 1e-11
    assert abs(float(gap * z_squared) / strength_level(n) - 1) < 1e-11

# ---------- continuum: numerical solution of the radial equation ----------
for k in (0.5, 1.0, 2.0):
    def radial(x, y, k=k):
        return [y[1], (2 / x**2 - 2 / x - k**2) * y[0],
                2 * x**2 * np.exp(-x) * y[0]]
    x0, x1 = 1e-3, 400.0
    sol = solve_ivp(radial, (x0, x1),
                    [x0**2 * (1 - x0 / 2), 2 * x0 - 1.5 * x0**2, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-14)
    assert sol.success
    u, du, dip = sol.y[:, -1]
    local_k = np.sqrt(k**2 + 2 / x1 - 2 / x1**2)
    # Energy normalization requires local_k*u^2 + du^2/local_k = 1/pi far out.
    amplitude = local_k * u**2 + du**2 / local_k
    z2_density = dip**2 / (np.pi * amplitude) / 3
    numeric = 4 * z2_density / (1 + k**2)
    # The far-out amplitude has an error of order 1/(k^3 r^2).
    assert abs(numeric / alpha_density(k**2) - 1) < 2e-4

# ---------- closed first-order wave function ----------
X, Y, Z = sp.symbols("X Y Z", real=True)
rad = sp.sqrt(X**2 + Y**2 + Z**2)
psi0 = sp.exp(-rad)
psi1 = Z * (sp.Rational(1, 2) + rad / 4) * psi0
lap = sum(sp.diff(psi1, q, 2) for q in (X, Y, Z))
defect = sp.lambdify((X, Y, Z), -lap - 2 * psi1 / rad + psi1 - Z * psi0)
for point in ((0.3, -0.4, 0.7), (1.2, 0.5, -2.0), (-2.0, 3.0, 1.0)):
    assert abs(defect(*point)) < 1e-12
r2_mean = exp_integral(4 * r**4, sp.Integer(2))
r3_mean = exp_integral(4 * r**5, sp.Integer(2))
alpha_exact = float(4 * (r2_mean / 6 + r3_mean / 12))

# ---------- independent linear solve in a polynomial basis ----------
mp.mp.dps = 50
basis = [(l, l + 1 + i) for l in range(3) for i in range(7)]
size = len(basis)


def g(power):
    return mp.factorial(power) / mp.mpf(2)**(power + 1)


S, A, W = mp.zeros(size), mp.zeros(size), mp.zeros(size)
for i, (l, p) in enumerate(basis):
    for j, (m, q) in enumerate(basis):
        if l == m:
            S[i, j] = g(p + q)
            A[i, j] = ((p * q + l * (l + 1)) * g(p + q - 2)
                       - (p + q + 2) * g(p + q - 1) + 2 * g(p + q))
        elif abs(l - m) == 1:
            b = min(l, m)
            angular = (b + 1) / mp.sqrt((2 * b + 1) * (2 * b + 3))
            W[i, j] = angular * g(p + q + 1)
c0 = mp.zeros(size, 1)
c0[0] = 2
overlap0 = S * c0
shifted = A + overlap0 * overlap0.T
c1 = mp.lu_solve(shifted, -(W * c0))
second = (c0.T * W * c1)[0]
c2 = mp.lu_solve(shifted, -(W * c1) + second * (S * c0))
c3 = mp.lu_solve(shifted, -(W * c2) + second * (S * c1))
fourth = (c0.T * W * c3)[0]
assert abs(float(-4 * second) - alpha_exact) < 1e-12

# Full variational energy at a finite field checks the fourth-order term.
trial_lam = mp.mpf("0.003")
full = A + trial_lam * W
vec = c0 + trial_lam * c1
for _ in range(2):
    energy = (vec.T * full * vec)[0] / (vec.T * S * vec)[0]
    vec = mp.lu_solve(full - energy * S, S * vec)
    vec = vec / mp.sqrt((vec.T * S * vec)[0])
energy = (vec.T * full * vec)[0] / (vec.T * S * vec)[0]
fourth_numeric = (energy - second * trial_lam**2) / trial_lam**4
# The sixth-order term sets the size of this tolerance.
assert abs(fourth_numeric / fourth - 1) < 1e-3

# ---------- infinite sum, continuum integral, completeness ----------
limit_alpha = 1024 / 3 * np.exp(-4)
short_low, short_high = series_bracket(alpha_level, limit_alpha, 10)
long_low, long_high = series_bracket(alpha_level, limit_alpha, 2000)
f_low, f_high = series_bracket(strength_level, limit_alpha / 4, 2000)
alpha_disc = (long_low + long_high) / 2
f_disc = (f_low + f_high) / 2
assert short_low < alpha_disc < short_high
assert long_high - long_low < 1e-9
scaled = [n**3 * alpha_level(n) for n in range(2, 200)]
assert all(a > b > limit_alpha for a, b in zip(scaled, scaled[1:]))


def continuum_integral(density):
    inner = quad(density, 0, 1, epsabs=1e-11, epsrel=1e-10)[0]
    outer = quad(density, 1, np.inf, epsabs=1e-11, epsrel=1e-10)[0]
    return inner, inner + outer


alpha_first_ry, alpha_cont = continuum_integral(alpha_density)
f_cont = continuum_integral(strength_density)[1]
assert abs(alpha_disc + alpha_cont - alpha_exact) < 1e-7
assert abs(f_disc + f_cont - 1) < 1e-7
share = alpha_disc / alpha_exact
assert 0.805 < share < 0.815
assert f_cont > alpha_cont / alpha_exact
assert abs(1000**3 * alpha_level(1000) / 2 / alpha_density(1e-6) - 1) < 1e-4

# ---------- free atom in a device-sized local field ----------
a0 = const.physical_constants["Bohr radius"][0]
ry_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
field_mv_cm, temperature = 1.0, 400.0
field_si = field_mv_cm * 1e8
lam = field_si * a0 / ry_ev
displacement_nm = alpha_exact * lam / 2 * a0 * 1e9
shift_ev = -alpha_exact * lam**2 / 4 * ry_ev
alpha_si = 4 * np.pi * const.epsilon_0 * alpha_exact * a0**3
assert abs(alpha_si * field_si / const.e * 1e9 / displacement_nm - 1) < 1e-7
assert abs(-alpha_si * field_si**2 / 2 / const.e / shift_ev - 1) < 1e-7

mass_effect = (1 + const.m_e / const.m_p)**3 - 1
quartic_effect = float(fourth / second) * lam**2
thermal_exponent = 0.75 * ry_ev * const.e / (const.k * temperature)
saddle = -2 * np.sqrt(2 * lam)
top = minimize_scalar(lambda x: 2 / x + lam * x, bounds=(1, 1000),
                      method="bounded")
assert abs(-top.fun / saddle - 1) < 1e-6
first_over = int(np.floor(1 / np.sqrt(-saddle))) + 1
over_share = (alpha_disc - sum(alpha_level(n) for n in range(2, first_over))
              ) / alpha_exact
root = np.sqrt(1 - 8 * lam)
z_out = (1 + root) / (2 * lam)
z_in = 2 / (lam * z_out)
tunnel = 2 * quad(lambda x: np.sqrt(max(0.0, 1 - 2 / x - lam * x)),
                  z_in, z_out, limit=200)[0]
assert abs(tunnel / (4 / (3 * lam)) - 1) < 0.02

# ---------- printed results ----------
print("Discrete levels: n, gap (Ry), f_n, alpha_n (a0^3), running sum (a0^3)")
running = 0.0
for n in range(2, 11):
    running += alpha_level(n)
    print(f"{n:3d} {1 - 1/n**2:.5f} {strength_level(n):.6f} "
          f"{alpha_level(n):.6f} {running:.6f}")
print(f"Limit of n^3 alpha_n: {limit_alpha:.5f} a0^3")
print(f"n^3 alpha_n at n=11: {11**3 * alpha_level(11):.5f} a0^3")
print(f"Bracket from terms to n=10, lower: {short_low:.5f} a0^3")
print(f"Bracket from terms to n=10, upper: {short_high:.5f} a0^3")
print(f"Infinite discrete sum: {alpha_disc:.6f} a0^3")
print(f"Continuum integral: {alpha_cont:.6f} a0^3")
print(f"Discrete plus continuum: {alpha_disc + alpha_cont:.6f} a0^3")
print(f"Mean r^2 in 1s: {float(r2_mean):.3f} a0^2")
print(f"Mean r^3 in 1s: {float(r3_mean):.3f} a0^3")
print(f"Polarizability from closed solution: {alpha_exact:.6f} a0^3")
print(f"Polarizability from linear solve: {float(-4*second):.6f} a0^3")
print(f"Discrete share of polarizability: {100*share:.3f} percent")
print(f"Continuum share: {100*alpha_cont/alpha_exact:.3f} percent")
print(f"2p share alone: {100*alpha_level(2)/alpha_exact:.3f} percent")
print(f"Discrete oscillator strength: {f_disc:.6f}")
print(f"Continuum oscillator strength: {f_cont:.6f}")
print(f"Threshold density d(alpha)/d(eps): {limit_alpha/2:.5f} a0^3/Ry")
print(f"Part of continuum alpha with eps below 1 Ry: "
      f"{100*alpha_first_ry/alpha_cont:.2f} percent")
print(f"Polarizability volume, total: {alpha_exact*(a0*1e9)**3:.5e} nm^3")
print(f"Polarizability volume, discrete: {alpha_disc*(a0*1e9)**3:.5e} nm^3")
print(f"Local field chosen: {field_mv_cm:.1f} MV/cm")
print(f"Temperature chosen: {temperature:.0f} K")
print(f"Field coupling lam: {lam:.4e} Ry/a0")
print(f"Induced dipole divided by e: {displacement_nm:.4e} nm")
print(f"Energy shift of 1s: {shift_ev:.4e} eV")
print(f"Finite proton mass raises alpha by: {100*mass_effect:.4f} percent")
print(f"Fourth-order / second-order energy: {quartic_effect:.3e}")
print(f"Order of relativistic effects (alpha_fs^2): {const.alpha**2:.2e}")
print(f"1s-2p gap divided by kT: {thermal_exponent:.1f}")
print(f"Classical saddle energy: {saddle:.5f} Ry")
print(f"Lowest zero-field n above saddle: {first_over}")
print(f"Share of alpha from that n upward: {100*over_share:.3f} percent")
print(f"1s tunnelling exponent (rate factor exp(-x)), x: {tunnel:.1f}")
print("every check passed")
```

It prints:

```
Discrete levels: n, gap (Ry), f_n, alpha_n (a0^3), running sum (a0^3)
  2 0.75000 0.416197 2.959621 2.959621
  3 0.88889 0.079102 0.400452 3.360073
  4 0.93750 0.028991 0.131941 3.492014
  5 0.96000 0.013938 0.060496 3.552510
  6 0.97222 0.007799 0.033006 3.585517
  7 0.97959 0.004814 0.020066 3.605583
  8 0.98438 0.003183 0.013141 3.618724
  9 0.98765 0.002216 0.009087 3.627812
 10 0.99000 0.001605 0.006552 3.634364
Limit of n^3 alpha_n: 6.25174 a0^3
n^3 alpha_n at n=11: 6.49854 a0^3
Bracket from terms to n=10, lower: 3.66255 a0^3
Bracket from terms to n=10, upper: 3.66384 a0^3
Infinite discrete sum: 3.663258 a0^3
Continuum integral: 0.836742 a0^3
Discrete plus continuum: 4.500000 a0^3
Mean r^2 in 1s: 3.000 a0^2
Mean r^3 in 1s: 7.500 a0^3
Polarizability from closed solution: 4.500000 a0^3
Polarizability from linear solve: 4.500000 a0^3
Discrete share of polarizability: 81.406 percent
Continuum share: 18.594 percent
2p share alone: 65.769 percent
Discrete oscillator strength: 0.565004
Continuum oscillator strength: 0.434996
Threshold density d(alpha)/d(eps): 3.12587 a0^3/Ry
Part of continuum alpha with eps below 1 Ry: 92.92 percent
Polarizability volume, total: 6.66831e-04 nm^3
Polarizability volume, discrete: 5.42839e-04 nm^3
Local field chosen: 1.0 MV/cm
Temperature chosen: 400 K
Field coupling lam: 3.8894e-04 Ry/a0
Induced dipole divided by e: 4.6309e-05 nm
Energy shift of 1s: -2.3154e-06 eV
Finite proton mass raises alpha by: 0.1635 percent
Fourth-order / second-order energy: 9.336e-07
Order of relativistic effects (alpha_fs^2): 5.33e-05
1s-2p gap divided by kT: 296.0
Classical saddle energy: -0.05578 Ry
Lowest zero-field n above saddle: 5
Share of alpha from that n upward: 3.805 percent
1s tunnelling exponent (rate factor exp(-x)), x: 3406.3
every check passed
```
